# The s character of a Pb-centre hybrid from its hyperfine splittings: verification in Python

```python
"""Silicon-29 hyperfine analysis of the Pb centre.

Result under test: splittings of 156 G (parallel) and 91 G (perpendicular)
imply roughly one tenth s character in the normalised dangling hybrid.
  a, b       isotropic and axial dipolar parts: A_par=a+2b, A_perp=a-b
  a0, b0     the same for one full 3s or one full 3p electron of silicon
  s_pop      a/a0, p_pop = b/b0, eta2 = s_pop+p_pop (weight on the atom)
  s_char     s_pop/eta2, the s share of the normalised hybrid
Hyperfine constants are in gauss (energy / g_e mu_B), given as magnitudes.
Atomic densities are in bohr^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, scf, dft

A_PAR, A_PERP = 156.0, 91.0
G_NUC = -1.1106                    # silicon-29 nuclear g factor, input
FREQ = 9.5e9                       # microwave frequency, Hz
Z = 14
bohr = const.physical_constants["Bohr radius"][0]
mu_b = const.physical_constants["Bohr magneton"][0]
mu_n = const.physical_constants["nuclear magneton"][0]
g_e = abs(const.physical_constants["electron g factor"][0])
g_p = const.physical_constants["proton g factor"][0]
alpha_fs = const.fine_structure

# gauss per bohr^-3
dip_unit = 1e4 * const.mu_0 / (4*np.pi) * abs(G_NUC) * mu_n / bohr**3
contact_unit = 1e4 * (2/3) * const.mu_0 * abs(G_NUC) * mu_n / bohr**3

# Prefactor of the contact term: hydrogen ground state, rough known size
hydrogen_mhz = ((2/3) * const.mu_0 * g_e * mu_b * g_p * mu_n
                / (np.pi * bohr**3) / const.h / 1e6)
assert abs(hydrogen_mhz - 1420) < 5   # reduced mass is left out


def decompose(par, perp):
    return (par + 2*perp)/3, (par - perp)/3


def analyse(a, b, a0, b0):
    s_pop, p_pop = a/a0, b/b0
    return s_pop, p_pop, s_pop+p_pop, s_pop/(s_pop+p_pop)


# ---------- atomic reference calculations ----------
s_exp = 0.03 * 2.2**np.arange(27)
p_exp = 0.03 * 2.2**np.arange(18)
basis = [[0, [float(x), 1.0]] for x in s_exp]
basis += [[1, [float(x), 1.0]] for x in p_exp]


def make_atom(spin):
    return gto.M(atom="Si 0 0 0", basis={"Si": basis}, spin=spin, verbose=0)


def converge(mf, dm0=None):
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel(dm0=dm0)
    if not mf.converged:
        mo, occ = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(mo, occ)
    assert mf.converged
    return mf


quintet, triplet = make_atom(4), make_atom(2)
ao_zero = quintet.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
radii = np.geomspace(1e-5, 60, 1500)
ao_axes = [quintet.eval_gto("GTOval_sph", np.outer(radii, axis))
           for axis in np.eye(3)]


def p_radial(coef):
    """Norm and <r^-3> of a p orbital by radial quadrature."""
    r2 = 4*np.pi/3 * sum((ao @ coef)**2 for ao in ao_axes)
    return (trapezoid(r2*radii**3, np.log(radii)),
            trapezoid(r2, np.log(radii)))


def valence(mf):
    """3s and 3p orbital indices, contact density and <r^-3>."""
    mo, occ = np.asarray(mf.mo_coeff), np.asarray(mf.mo_occ)
    energy = np.asarray(mf.mo_energy)
    at_zero = np.abs(ao_zero @ mo)
    s_list = [i for i in range(len(occ)) if occ[i] > 0 and at_zero[i] > 0.01]
    p_list = [i for i in range(len(occ))
              if abs(occ[i]-1) < 1e-6 and at_zero[i] < 1e-3]
    i_s = max(s_list, key=lambda i: energy[i])
    norm, r3 = p_radial(mo[:, p_list[0]])
    assert len(s_list) == 3 and abs(norm-1) < 1e-4
    return i_s, p_list, at_zero[i_s]**2, r3


# Basis quality: one-electron ion of charge 14, exact values known
hcore = quintet.intor("int1e_kin") + quintet.intor("int1e_nuc")
overlap = quintet.intor("int1e_ovlp")
ns = len(s_exp)
_, vec_s = eigh(hcore[:ns, :ns], overlap[:ns, :ns])
ion_contact = (ao_zero[:ns] @ vec_s[:, 2])**2
assert abs(ion_contact/(Z**3/(27*np.pi)) - 1) < 0.01  # finite cusp exponents
pz = np.arange(ns+2, quintet.nao, 3)
_, vec_p = eigh(hcore[np.ix_(pz, pz)], overlap[np.ix_(pz, pz)])
ion_p = np.zeros(quintet.nao)
ion_p[pz] = vec_p[:, 0]
ion_r3 = p_radial(ion_p)[1]
assert abs(ion_r3/(Z**3/24) - 1) < 0.01

hf5 = converge(scf.ROHF(quintet))
dm5 = np.asarray(hf5.make_rdm1())
kinetic = np.einsum("ij,ji", quintet.intor("int1e_kin"), dm5[0]+dm5[1])
assert abs(hf5.e_tot/kinetic + 1) < 1e-4             # virial theorem
i_s, p_list, dens_s, r3_p = valence(hf5)
a0, b0 = contact_unit*dens_s, dip_unit*0.4*r3_p

mo5 = np.asarray(hf5.mo_coeff)
closed = [i for i in range(len(hf5.mo_occ)) if hf5.mo_occ[i] > 1.5] + [i_s]
dm_beta = mo5[:, closed] @ mo5[:, closed].T
dm_alpha = dm_beta + mo5[:, p_list[:2]] @ mo5[:, p_list[:2]].T
hf3 = converge(scf.ROHF(triplet), np.array([dm_alpha, dm_beta]))
_, _, dens_s3, r3_p3 = valence(hf3)
lda = dft.ROKS(quintet)
lda.xc = "lda,vwn"
lda = converge(lda)
_, _, dens_lda, r3_lda = valence(lda)

# ---------- dipolar tensor of a real hybrid by 3D quadrature ----------
s_orb, p_orb = mo5[:, i_s], mo5[:, p_list[0]]
at_one = quintet.eval_gto("GTOval_sph", np.eye(3)) @ p_orb
axis = at_one/np.linalg.norm(at_one)
side = np.cross(axis, np.eye(3)[np.argmin(np.abs(axis))])
side /= np.linalg.norm(side)
cos_t, w_t = np.polynomial.legendre.leggauss(8)
phi = 2*np.pi*np.arange(12)/12
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1-ct**2)
dirs = np.stack([st*np.cos(ph), st*np.sin(ph), ct], -1).reshape(-1, 3)
w_ang = np.repeat(w_t, 12)*2*np.pi/12
r_grid = np.geomspace(1e-4, 60, 300)
points = (r_grid[:, None, None]*dirs[None]).reshape(-1, 3)
TEST_S, TEST_ETA2 = 0.15, 0.80
hybrid = np.sqrt(TEST_ETA2)*(np.sqrt(TEST_S)*s_orb + np.sqrt(1-TEST_S)*p_orb)
density = (quintet.eval_gto("GTOval_sph", points) @ hybrid)**2
density = density.reshape(len(r_grid), -1)


def dipolar_along(d):
    ang = density @ (w_ang*(3*(dirs @ d)**2 - 1))
    return dip_unit*trapezoid(ang, np.log(r_grid))


dip_par, dip_perp = dipolar_along(axis), dipolar_along(side)
p_test = TEST_ETA2*(1-TEST_S)
assert abs(dip_par/(2*b0*p_test) - 1) < 2e-3
assert abs(dip_perp/(-b0*p_test) - 1) < 2e-3
contact_test = contact_unit*(ao_zero @ hybrid)**2

# ---------- resonance fields from the exact spin Hamiltonian ----------
sx = np.array([[0, 1], [1, 0]], complex)/2
sy = np.array([[0, -1j], [1j, 0]])/2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)
field0 = 1e4*const.h*FREQ/(g_e*mu_b)
nuc_ratio = G_NUC*mu_n/(g_e*mu_b)


def splitting(par, perp, theta):
    """Distance in gauss between the two allowed lines at fixed frequency."""
    along = np.sin(theta)*sx + np.cos(theta)*sz
    hyper = perp*(np.kron(sx, sx)+np.kron(sy, sy)) + par*np.kron(sz, sz)
    zeeman = np.kron(along, one) - nuc_ratio*np.kron(one, along)

    def gap(field, low, high):
        e = np.linalg.eigvalsh(field*zeeman + hyper)
        return e[high]-e[low]-field0
    lo, hi = field0-500, field0+500
    return (brentq(gap, lo, hi, args=(1, 2))
            - brentq(gap, lo, hi, args=(0, 3)))


angles = np.radians([0, 45, 90])
exact_split = [splitting(-A_PAR, -A_PERP, t) for t in angles]
rule_split = np.sqrt((A_PAR*np.cos(angles))**2 + (A_PERP*np.sin(angles))**2)
assert np.max(np.abs(exact_split-rule_split)) < 0.3   # higher-order terms

# Round trip: known hybrid -> tensor -> lines -> s character
par_t, perp_t = contact_test+dip_par, contact_test+dip_perp
lines = [splitting(-par_t, -perp_t, t) for t in (0, np.pi/2)]
recovered = analyse(*decompose(*lines), a0, b0)[3]
assert abs(recovered-TEST_S) < 0.004                 # higher-order terms

# ---------- the Pb centre ----------
a, b = decompose(A_PAR, A_PERP)
s_pop, p_pop, eta2, s_char = analyse(a, b, a0, b0)
ratio_ps = (b/a)*(20*np.pi/3)*dens_s/r3_p
assert abs(1/(1+ratio_ps) - s_char) < 1e-6
assert 0.08 < s_char < 0.16 and eta2 < 1
a_opp, b_opp = decompose(A_PAR, -A_PERP)
p_opp = b_opp/b0
assert p_opp > 1                                     # opposite signs fail

res3 = analyse(a, b, contact_unit*dens_s3, dip_unit*0.4*r3_p3)
res_lda = analyse(a, b, contact_unit*dens_lda, dip_unit*0.4*r3_lda)

# ---------- neglected effects, one at a time ----------
# The polarisation field is that of the free atom. Bonding can change its
# size and reverse its sign, so the s character could also fall.
# Neighbour spins are treated as points, without density shared in the bonds.
uhf = converge(scf.UHF(triplet), np.asarray(hf3.make_rdm1()))
dm_u = np.asarray(uhf.make_rdm1())
polar = contact_unit*(ao_zero @ (dm_u[0]-dm_u[1]) @ ao_zero)/2
res_pol = analyse(a-p_pop*polar, b, a0, b0)

gam = np.sqrt(1-(Z*alpha_fs)**2)
small = (1-gam)/(Z*alpha_fs)
norm_d = quad(lambda x: x**(2*gam)*np.exp(-2*x), 0, 40)[0]*(1+small**2)
inner = quad(lambda x: x**(2*gam-2)*np.exp(-2*x), 0, 40)[0]
rel = small*inner/norm_d/(Z*alpha_fs)
assert abs(rel - 1/(gam*(2*gam-1))) < 1e-5
res_rel = analyse(a, b, a0*rel, b0)

BOND_NM = 0.235
bond = BOND_NM*1e-9/bohr
cos_back = -1/3                                      # tetrahedral back bonds
b_near = sum(dip_unit*(1-eta2)/3*(3*cos_back**2-1)/(2*bond**3)
             for _ in range(3))
res_near = analyse(a, b-b_near, a0, b0)

G_SHIFT = 0.006
res_g = analyse(*decompose(A_PAR, A_PERP*(1+G_SHIFT/g_e)), a0, b0)
ERR = 5.0
res_up = analyse(*decompose(A_PAR+ERR, A_PERP-ERR), a0, b0)
res_dn = analyse(*decompose(A_PAR-ERR, A_PERP+ERR), a0, b0)
for res in (res3, res_lda, res_pol, res_rel, res_near, res_g, res_up, res_dn):
    assert 0 < res[3] < 0.25                         # below sp3 throughout


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Input parallel splitting", A_PAR, "G", 1)
show("Input perpendicular splitting", A_PERP, "G", 1)
show("Input nuclear g factor of Si-29", G_NUC, "", 4)
show("Microwave frequency", FREQ/1e9, "GHz", 2)
show("Central resonance field", field0, "G", 1)
for t, ex, ru in zip(angles, exact_split, rule_split):
    print(f"Splitting at {np.degrees(t):.0f} deg: exact {ex:.2f}, "
          f"rule {ru:.2f} G")
show("Hydrogen contact check", hydrogen_mhz, "MHz", 1)
show("Ion check, 3s contact / exact", ion_contact*27*np.pi/Z**3, "", 4)
show("Ion check, 2p <r^-3> / exact", ion_r3*24/Z**3, "", 4)
show("Contact field per unit density", contact_unit, "G bohr^3", 2)
show("Dipolar field per unit <r^-3>", dip_unit, "G bohr^3", 3)
show("HF quintet 3s density at nucleus", dens_s, "bohr^-3")
show("HF quintet 3p <r^-3>", r3_p, "bohr^-3")
show("Full 3s contact constant a0", a0, "G", 1)
show("Full 3p dipolar constant b0", b0, "G", 2)
show("Isotropic part a", a, "G", 2)
show("Dipolar part b", b, "G", 2)
show("s population", s_pop, "", 4)
show("p population", p_pop, "", 4)
show("Weight on the atom eta2", eta2)
show("s character of normalised hybrid", 100*s_char, "percent", 2)
show("p to s ratio", ratio_ps, "", 2)
show("Opposite signs: a", a_opp, "G", 2)
show("Opposite signs: b", b_opp, "G", 2)
show("Opposite signs: p population", p_opp, "", 2)
show("Round trip: s put in", 100*TEST_S, "percent", 2)
show("Round trip: s recovered", 100*recovered, "percent", 2)
show("HF triplet 3s density", dens_s3, "bohr^-3")
show("HF triplet 3p <r^-3>", r3_p3, "bohr^-3")
show("LDA quintet 3s density", dens_lda, "bohr^-3")
show("LDA quintet 3p <r^-3>", r3_lda, "bohr^-3")
show("Free-atom polarisation field per p electron", polar, "G", 2)
show("Relativistic contact factor", rel, "", 4)
show("Rough Si-Si bond length", BOND_NM, "nm")
show("Neighbour dipolar part, point spins", b_near, "G", 3)
show("Rough g anisotropy", G_SHIFT)
show("Assumed error of each splitting", ERR, "G", 1)
print("Variant: s character in percent, weight eta2")
for name, res in (("HF triplet reference", res3),
                  ("LDA quintet reference", res_lda),
                  ("free-atom shell polarisation", res_pol),
                  ("relativistic contact", res_rel),
                  ("neighbour point dipoles", res_near),
                  ("g anisotropy", res_g),
                  ("parallel +, perpendicular - error", res_up),
                  ("parallel -, perpendicular + error", res_dn)):
    print(f"  {name}: {100*res[3]:.2f}, {res[2]:.3f}")
print("no test failed")
```

Running it gives:

```
Input parallel splitting: 156.0 G
Input perpendicular splitting: 91.0 G
Input nuclear g factor of Si-29: -1.1106
Microwave frequency: 9.50 GHz
Central resonance field: 3389.8 G
Splitting at 0 deg: exact 156.03, rule 156.00 G
Splitting at 45 deg: exact 127.73, rule 127.70 G
Splitting at 90 deg: exact 91.03, rule 91.00 G
Hydrogen contact check: 1422.8 MHz
Ion check, 3s contact / exact: 0.9986
Ion check, 2p <r^-3> / exact: 1.0000
Contact field per unit density: 317.13 G bohr^3
Dipolar field per unit <r^-3>: 37.854 G bohr^3
HF quintet 3s density at nucleus: 3.867 bohr^-3
HF quintet 3p <r^-3>: 2.246 bohr^-3
Full 3s contact constant a0: 1226.4 G
Full 3p dipolar constant b0: 34.01 G
Isotropic part a: 112.67 G
Dipolar part b: 21.67 G
s population: 0.0919
p population: 0.6370
Weight on the atom eta2: 0.729
s character of normalised hybrid: 12.60 percent
p to s ratio: 6.93
Opposite signs: a: -8.67 G
Opposite signs: b: 82.33 G
Opposite signs: p population: 2.42
Round trip: s put in: 15.00 percent
Round trip: s recovered: 15.01 percent
HF triplet 3s density: 3.809 bohr^-3
HF triplet 3p <r^-3>: 2.042 bohr^-3
LDA quintet 3s density: 4.818 bohr^-3
LDA quintet 3p <r^-3>: 2.684 bohr^-3
Free-atom polarisation field per p electron: -24.44 G
Relativistic contact factor: 1.0159
Rough Si-Si bond length: 0.235 nm
Neighbour dipolar part, point spins: -0.039 G
Rough g anisotropy: 0.006
Assumed error of each splitting: 5.0 G
Variant: s character in percent, weight eta2
  HF triplet reference: 11.75, 0.794
  LDA quintet reference: 12.15, 0.607
  free-atom shell polarisation: 14.10, 0.742
  relativistic contact: 12.43, 0.727
  neighbour point dipoles: 12.58, 0.730
  g anisotropy: 12.67, 0.726
  parallel +, perpendicular - error: 10.96, 0.826
  parallel -, perpendicular + error: 14.75, 0.632
no test failed
```
